The polarization quantum of GaN along the c axis

**Problem**

Gallium nitride crystallizes in the wurtzite structure. Its primitive cell has two equal in-plane vectors a₁ and a₂ of length a = 0.319 nm at 120° to each other, and a third vector c perpendicular to both. The cell holds two Ga and two N atoms. Take the crystal to be a periodic insulator in zero macroscopic field, and let e be the positive elementary charge.

(a) The polarization is to be computed as the dipole moment of one cell divided by the cell volume. Show that the answer depends on which periodic copy of each charge is assigned to the cell. Find the change along c when one charge of magnitude e is replaced by a neighbouring copy.

(b) Evaluate this one-electron polarization quantum in C/m² and convert it to µC/cm². How many significant figures does the given lattice constant support?

(c) Electrons in GaN occupy orbitals in pairs of opposite spin. Does this double the spacing between equivalent values of the polarization?

(d) Place all valence electrons on the N atoms, at the ideal wurtzite positions. Find the equivalent polarization values nearest zero and say what they mean.

(e) Show that a slow closed cycle of an insulating crystal, in a two-band model, changes the polarization along c by a whole number of quanta. Can that number be zero?

(f) Compare the quantum with the charge densities met in GaN transistors, and estimate how strain and heating alter it.

**Solution**

**(a) The cell dipole and its ambiguity**

Describe the crystal by ion cores and electron charge centres, with charges q_j at positions r_j in one cell of volume Ω. The cell is neutral, so its dipole does not depend on the origin, and the polarization is

P = (1/Ω) Σ_j q_j r_j.

Every object in the list has copies displaced by the lattice vectors

R = n₁a₁ + n₂a₂ + n₃c,

with whole numbers n₁, n₂, n₃. Listing the copy at r_j + R in place of the one at r_j describes the same infinite crystal, since repeating the cell produces all the copies in either case. The formula nevertheless gives a new value:

P′ − P = (1/Ω)[q_j(r_j + R) − q_j r_j] = q_j R/Ω.

The bulk charge arrangement therefore fixes a ladder of equivalent values, not a single vector. Since a₁ and a₂ are perpendicular to c, the component along c changes by

ΔP_c = q_j n₃ c/Ω.

The volume is the base area A times the height, Ω = A c. For a charge e and n₃ = 1,

P_q = e c/(A c) = e/A.

The height has cancelled. A taller cell gives a longer jump, but it also spreads the dipole over a proportionally larger volume.

There is a direct picture of P_q at a surface. Take a slab of thickness L and carry one electron per surface cell from the top face to the bottom face. Charge −e moves through −L, so the dipole along the upward normal rises by eL per surface cell. Dividing by the volume AL gives e/A. The interior is held fixed in this picture, and the field of the face charges is left out. Only the charge on each face has changed, by one electron per surface cell. The bulk cannot settle which of these slabs is meant; the surfaces do.

**(b) The number**

The base is a parallelogram with sides a and an angle of 120°:

A = |a₁ × a₂| = a² sin 120° = (√3/2)a².

Hence

P_q = e/A = 2e/(√3 a²).

With a = 0.319 nm,

A = 0.8660 × (0.319 nm)² = 0.08813 nm² = 8.813 × 10⁻²⁰ m²,

P_q = (1.6022 × 10⁻¹⁹ C)/(8.813 × 10⁻²⁰ m²) = 1.818 C/m².

To the accuracy justified below this is 1.82 C/m², or 182 µC/cm².

The same result can be read as a density of surface cells, 1/A = 1.135 × 10¹⁵ cm⁻², multiplied by e. Counting lattice points inside a disc of radius 100 nm gives 1.134 × 10¹⁵ cm⁻², which supports the area formula without using it.

A lattice constant quoted as 0.319 nm may be off by 0.0005 nm either way. Because P_q varies as a⁻², a small relative error in a is doubled in P_q and reversed in sign:

ΔP_q/P_q ≈ −2 Δa/a.

The corresponding range is 1.812 to 1.824 C/m². Three significant figures are therefore appropriate, with the last one uncertain by about half a unit.

The area in e/A belongs to the cell whose periodicity is imposed. Suppose a distortion repeats only after N primitive surface cells. One electron per enlarged cell may then be relabelled, and the step is e/(NA). Doubling the cell along c has no such effect, because the shortest jump and the volume both double. The value 1.82 C/m² thus assumes the primitive in-plane periodicity.

**(c) Spin pairs**

If an electron pair is relabelled as a unit, its charge is −2e and the step has magnitude

2e/A = 3.64 C/m².

The cores may be relabelled too. With three valence electrons from each Ga and five from each N, the core charges are +3e and +5e. The cell contains 2 × 3 + 2 × 5 = 16 valence electrons, or eight pairs, and is neutral.

Let n_Ga, n_N and n_p be the total numbers of upward jumps by c made by Ga cores, N cores and pairs. The polarization changes by

ΔP_c = (e/A)(3n_Ga + 5n_N − 2n_p).

The bracket is a whole number, so no step can be smaller than e/A. The choice n_Ga = 1, n_N = 0, n_p = 1 gives 3 − 2 = 1, so the step e/A does occur. Repeating that choice, or reversing it, reaches every multiple. The full ladder has spacing e/A even though the electrons are paired.

Listing the cell dipoles explicitly confirms the distinction. Moving one pair among neighbouring copies gives a smallest spacing of 3.636 C/m²; moving one Ga core as well reduces it to 1.818 C/m².

The doubled step still has a use. If the nuclei return to their own starting places in a closed cycle and both spins move alike, the electrons contribute an even number of quanta. The spacing e/A describes all equivalent labels of the crystal, whereas 2e/A describes what such a spin-paired cycle can transport.

**(d) A point-charge cell**

Put four pairs on each N core. The N ion then has charge 5e − 8e = −3e, and each Ga ion has +3e. In the ideal structure the heights are 0 and c/2 for Ga, and 3c/8 and 7c/8 for N. The dipole along c is

p = 3e(0 + c/2) − 3e(3c/8 + 7c/8)

= 3ec(1/2 − 5/4)

= −(9/4)ec.

Division by Ω = A c gives P_c = −2.25 e/A. Adding whole quanta produces the equivalent values

…, −1.25, −0.25, 0.75, … in units of e/A.

In ordinary units these three are −2.27, −0.45 and 1.36 C/m². None is more correct than the others as a bulk value, and the one closest to zero has no special standing.

The ladder as a whole does carry information. Inversion reverses P_c. A crystal with inversion symmetry must therefore have a ladder that maps onto itself under a change of sign. If P_c is one member, −P_c must differ from it by a whole number m of quanta, so 2P_c = m e/A. Such a ladder contains either zero or half a quantum. The values found here are a quarter of a quantum away from a whole number, which is incompatible with inversion symmetry. It shows no more than that. The same ±3e point charges in cubic zincblende GaN, which lacks inversion but is not polar, also give −2.25 e/A along [111], with A the area of the (111) surface cell. The quarter is therefore no measure of polarity.

This is an ionic limit with ideal positions. Real GaN has partly covalent bonds, and its electron centres do not sit on the N nuclei. The value −0.45 C/m² must not be read as its spontaneous polarization.

Changes of polarization are better defined. Suppose both N ions rise by a small fraction δ of c. With every label held fixed, two charges of −3e move by δc, and

ΔP_c = −6e δc/(A c) = −6δ e/A.

Every member of the ladder moves by this same amount. As long as the in-plane area A is fixed, following the charges continuously along a chosen insulating path gives one definite difference for that path. Two different insulating paths between the same structures can still give results a whole number of quanta apart, because together they form a closed cycle of the kind treated in part (e). A polarization difference therefore needs a stated path. Comparing two members picked at random could add a false multiple of 1.82 C/m².

If strain changes A, the spacing e/A changes as well, and different members of the ladder move by different amounts. The product A P_c is then the better quantity to follow. Its equivalent values are always e apart, so they all change by the same amount along a given path.

**(e) A closed cycle**

Point charges make the ladder plausible, but electrons in a crystal are spread out. The same quantum must follow from the current that flows when the Hamiltonian changes slowly.

Consider one filled band and one empty band, without spin. Let λ run from 0 to 2π through the cycle, and write |v⟩ and |w⟩ for the filled and empty eigenstates of H(k, λ), with G = E_w − E_v > 0. The two-band matrix H is taken to be periodic in k_z with period 2π/c. To first order in the rate λ̇ = dλ/dt, and apart from an overall phase, the filled state becomes

|ψ⟩ = |v⟩ + α|w⟩.

The main time dependence of the phase is set by E_v. Projecting the Schrödinger equation on |w⟩ and dropping the time derivative of α|w⟩, which is of second order because α is already proportional to λ̇, gives

E_v α + iħλ̇⟨w|∂_λ v⟩ = E_w α,

so

α = iħλ̇⟨w|∂_λ v⟩/G.

Differentiating H|v⟩ = E_v|v⟩ with respect to λ and projecting on |w⟩ yields ⟨w|∂_λ v⟩ = −M_λ/G, where M_λ = ⟨w|∂_λH|v⟩. Therefore

α = −iħλ̇ M_λ/G².

The velocity operator along c is (1/ħ)∂H/∂k_z. With M_k = ⟨v|∂H/∂k_z|w⟩, its mean value is, to first order,

v_z = (1/ħ)∂E_v/∂k_z + (2/ħ)Re(αM_k)

= (1/ħ)∂E_v/∂k_z + λ̇F,

F = 2 Im(M_k M_λ)/G².

The first term integrates to zero over the Brillouin zone because E_v is periodic in k_z. The second remains. An electron carries charge −e, and the current density is the rate of change of polarization, so over one cycle

ΔP_c = −e ∫d³k/(2π)³ ∫₀^{2π} dλ F.

It remains to show that the integral of F is quantized. Define A_k = i⟨v|∂_k v⟩ and A_λ = i⟨v|∂_λ v⟩, where k stands for k_z. The derivative identity used above also gives ⟨∂_k v|w⟩ = −M_k/G. Inserting the two-state completeness relation into ⟨∂_k v|∂_λ v⟩, the |v⟩ part is a product of two imaginary numbers and hence real. The |w⟩ part is M_k M_λ/G². Thus

F = 2 Im⟨∂_k v|∂_λ v⟩ = ∂_λA_k − ∂_kA_λ.

Fix the in-plane wave vector. Choose the phase of |v⟩ smooth for 0 ≤ λ ≤ 2π and periodic in k. The integral of ∂_kA_λ over k then vanishes, leaving

∫dk ∫dλ F = ∫dk [A_k(2π) − A_k(0)].

The Hamiltonian is the same at both ends, so the states can differ only by a phase: |v(k, 2π)⟩ = exp[−iβ(k)]|v(k, 0)⟩. Differentiation gives A_k(2π) − A_k(0) = dβ/dk. Both states are periodic in k, so β can change across the zone only by 2πn, with n a whole number. The integral is 2πn.

While the gap stays open, this result varies continuously with the in-plane wave vector. A whole number cannot vary continuously unless it is constant. The in-plane zone has area (2π)²/A, and therefore

ΔP_c = −e × [(2π)²/A] × 2πn/(2π)³ = −ne/A.

The quantum e/A has returned without any assumption of point charges.

A concrete model shows that n may or may not be zero. Measure energy in units of the mean bond strength, set θ = k_z c, and take

H = h_xσ_x + h_yσ_y + h_zσ_z,

h_x = t₁ + t₂ cos θ, h_y = t₂ sin θ,

t₁ = 1 + 0.5 cos λ, t₂ = 1 − 0.5 cos λ,

h_z = m + sin λ + 0.1f.

Here σ_x, σ_y and σ_z are the Pauli matrices, and f = cos θ₁ + cos θ₂ + cos(θ₁ + θ₂), with θ₁ and θ₂ the in-plane phases, adds a weak in-plane dispersion. The two sites are assigned the same height within the cell. Giving them separate heights would add a dipole that depends on the instantaneous occupations, and this returns to its starting value after a cycle.

The gap can close only where all three components vanish. The first two require t₁ = t₂ and θ = π, and the gap there is governed by the pair (t₁ − t₂, h_z) = (cos λ, m + sin λ + 0.1f). As λ advances, this pair traces a unit circle centred at (0, m + 0.1f). Since f lies between −1.5 and 3, the circle surrounds the gap-closing point (0, 0) for m = 0 and excludes it for m = 2.

For m = 0, integrating the current numerically gives |ΔP_c| = 1.818 C/m², one quantum, both for c = 0.519 nm and for c = 0.600 nm at the same a. For m = 2 it gives 0.000 C/m². That circle can be shrunk to a point without closing the gap. The whole number n cannot change on the way, and a cycle shrunk to a point carries nothing.

Periodicity thus allows whole quanta but does not force a non-zero one. If the gap closes, the expansion in λ̇/G² fails and the argument no longer applies. The model illustrates quantization and is not a description of the GaN bands.

**(f) The scale in a device**

The value a = 0.319 nm is realistic for GaN near room temperature, as is the rough height c = 0.519 nm. Real device layers depart from the assumed fixed lattice. With a rough in-plane expansion coefficient of 5 × 10⁻⁶ per K, heating by 300 K lengthens a by 0.15 % and lowers P_q by 0.30 %. A rough residual biaxial tension of 0.2 % lowers it by 0.40 %. Both changes are relative to the unstrained value at the starting temperature, and both are comparable with the 0.3 % uncertainty in P_q that comes from rounding a. In absolute terms they are 0.005 and 0.007 C/m², a third to a half of the channel charge estimated below, so they cannot be neglected when polarization values at different a are subtracted. Unequal in-plane strains would invalidate the hexagonal area formula, but e/A would still hold with the actual area.

A GaN transistor channel holds roughly 10¹³ electrons per cm². Its charge density is

(1.602 × 10⁻¹⁹ C)(10¹⁷ m⁻²) ≈ 0.016 C/m²,

which is about 0.9 % of P_q, or roughly one electron per hundred surface cells.

Electrical breakdown sets another scale. A layer with opposite charges ±σ on its faces, and no field outside, has an internal field σ/(ε₀ε_r). With a rough relative permittivity ε_r = 10 and a rough breakdown field of 3 MV/cm = 3 × 10⁸ V/m, the charge at which breakdown sets in is

σ = (8.854 × 10⁻¹² F/m)(10)(3 × 10⁸ V/m) = 0.027 C/m².

This is 1.5 % of the quantum. The figure depends on thickness. With a rough band gap of 3.4 eV, a field of 3 MV/cm drops the gap over about 11 nm. A thicker layer without applied voltage reaches its limit at a smaller charge, because mobile carriers can form once the potential drop across it is about as large as the band gap. A layer of a few nm can hold a larger charge than 0.027 C/m², because the drop across it stays below the gap. A whole quantum of uncompensated face charge would, by the same linear estimate, give about 200 MV/cm and drop the gap within 0.17 nm, less than c/2, so it could not be sustained. Surface atoms, adsorbed charge or mobile carriers would have to cancel nearly all of it.

The 1.82 C/m² is therefore neither the spontaneous polarization of GaN nor a charge available to a transistor. It is the spacing of the ladder. Because device charges are so much smaller, a stray quantum in a calculated polarization difference would swamp the effect being sought. If the change along the intended insulating path is known to be less than half a quantum, the two end points are enough: take the equivalent difference nearest zero. If its size is not known, follow it in small steps. For a strained layer, do this with A P_c, whose quantum is e, as in part (d). The main values used here are collected in the numerical output.

Numbers as computed

```
in-plane lattice constant a: 0.319 nm
cell height c (rough): 0.519 nm
elementary charge: 1.602177e-19 C
surface-cell area A: 0.08813 nm^2 = 8.8128e-20 m^2
cell volume: 0.04574 nm^3
polarization quantum e/A: 1.8180 C/m^2
the same, converted: 181.8 uC/cm^2
spin-pair step 2e/A: 3.6360 C/m^2
surface-cell density 1/A: 1.1347e+15 cm^-2
density counted in a 100 nm disc: 1.1344e+15 cm^-2
spacing, core and pair relabelled: 1.8180 C/m^2
spacing, only a pair relabelled: 3.6360 C/m^2
point-charge values nearest zero: -2.2725, -0.4545, 1.3635 C/m^2
the same in quanta: -1.2500, -0.2500, 0.7500
pumped polarization, c = 0.519 nm: 1.8180 C/m^2
pumped polarization, c = 0.600 nm: 1.8180 C/m^2
pumped polarization, control cycle: 0.0000 C/m^2
quantum for a = 0.319 +/- 0.0005 nm: 1.8123 to 1.8237 C/m^2
expansion coefficient (rough): 5.0e-06 per K
change on heating by 300 K: -0.30 %
change for 0.2 % biaxial tension: -0.40 %
relative permittivity (rough): 10
breakdown field (rough): 3 MV/cm
surface charge at breakdown: 0.0266 C/m^2
its share of the quantum: 1.46 %
channel density (rough): 1e+13 cm^-2
channel charge: 0.0160 C/m^2
its share of the quantum: 0.88 %
```
